# Axial dispersion and wall consumption in a finite deposition tube

## What a wrong mixing assumption costs

A precursor flows through a hot tube and deposits on its wall. How much leaves unused, and how uneven is the film? Two quick answers are available. In plug flow each slice of gas travels alone and its precursor decays exponentially. In a perfectly mixed tube the composition is uniform, and so is the film.

For the titanium nitride example below, plug flow gives an exit fraction of 0.148 and a film that grows 6.7 times faster at the inlet than at the exit. Perfect mixing gives 0.344 and a ratio of one. With axial diffusion included, the same tube gives 0.241 and a ratio of 2.9. Neither quick answer serves, and a rule is needed for when either would.

## The balance on a slice

Let \(c(z)\) be the precursor concentration in a tube of radius \(R\) and length \(L\), with mean gas speed \(U\) and axial dispersion coefficient \(D\). The state is steady and isothermal. The precursor is dilute and the pressure drop small, so \(U\) is constant. The concentration is taken as uniform over each cross-section.

The wall consumes \(k_s c\) molecules per area and time. Kinetic theory gives \(k_s\). For molecular mass \(m\), the one-sided flux in a Maxwell gas of number density \(n\) is

\[
n\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\,e^{-mv^2/2k_BT}\,dv
=n\sqrt{\frac{k_BT}{2\pi m}}=\frac{n\bar v}{4},\qquad \bar v=\sqrt{\frac{8k_BT}{\pi m}} .
\]

If a fraction \(\gamma\ll1\) of wall hits react, the gas at the wall stays nearly Maxwellian and \(k_s=\gamma\bar v/4\).

The axial flux is \(J=Uc-D\,dc/dz\). A slice of thickness \(dz\) has cross-section \(\pi R^2\) and wall area \(2\pi R\,dz\), so

\[
\pi R^2[J(z)-J(z+dz)]=2\pi R\,dz\,k_s c
\quad\Rightarrow\quad \frac{dJ}{dz}=-kc,\qquad k=\frac{2k_s}{R}.
\]

Thus \(D\,c''-Uc'-kc=0\). Set \(x=z/L\) and \(y=c/c_{\rm in}\), where \(c_{\rm in}\) is the feed concentration expressed at reactor temperature and pressure. Multiplying by \(L^2/(Dc_{\rm in})\) gives

\[
y''-\mathrm{Pe}\,y'-\mathrm{Pe\,Da}\,y=0,\qquad
\mathrm{Pe}=\frac{UL}{D},\quad \mathrm{Da}=\frac{kL}{U}.
\]

Primes now mean \(d/dx\). The Péclet number Pe compares flow with dispersion, and the Damköhler number Da is the residence time multiplied by the consumption rate. Both are positive below.

## Where the Danckwerts conditions come from

Join the reactor to long inert tubes. Upstream, with dispersion coefficient \(D_u\), the bounded solution is \(c=c_{\rm in}+Be^{Uz/D_u}\). Its flux is

\[
Uc_{\rm in}+UBe^{Uz/D_u}-D_u\frac{U}{D_u}Be^{Uz/D_u}=Uc_{\rm in},
\]

whatever \(D_u\) is. Flux is continuous at \(z=0\), hence

\[
y(0)-\frac{y'(0)}{\mathrm{Pe}}=1 .
\]

Since \(y'(0)<0\), as shown below, \(y(0)<1\). The drop from the feed value occurs upstream in a layer of thickness \(D_u/U\), which shrinks to a jump as \(D_u\to0\).

Downstream the general solution is again a constant plus a growing exponential. Boundedness removes the exponential, so the slope there is zero. Concentration and flux are both continuous at \(z=L\), which leaves

\[
y'(1)=0 .
\]

## Solution

Trying \(e^{rx}\) gives \(r^2-\mathrm{Pe}\,r-\mathrm{Pe\,Da}=0\), so

\[
r=\frac{\mathrm{Pe}}2(1\pm a),\qquad a=\sqrt{1+\frac{4\mathrm{Da}}{\mathrm{Pe}}},\qquad q=\frac{a\,\mathrm{Pe}}2 .
\]

The outlet condition is simplest in the variable \(s=1-x\). Write

\[
y=e^{\mathrm{Pe}\,x/2}\,[A\cosh qs+B\sinh qs].
\]

Because \(ds/dx=-1\),

\[
y'=e^{\mathrm{Pe}\,x/2}\left[\frac{\mathrm{Pe}}2(A\cosh qs+B\sinh qs)-q(A\sinh qs+B\cosh qs)\right].
\]

At \(s=0\) this vanishes if \(B=A\,\mathrm{Pe}/(2q)=A/a\). The cosh terms then cancel for every \(s\), and with \(q=a\,\mathrm{Pe}/2\)

\[
\frac{y'}{\mathrm{Pe}}=A\,e^{\mathrm{Pe}\,x/2}\,\frac{1-a^2}{2a}\sinh qs .
\]

The inlet condition becomes

\[
1=A\left[\cosh q+\frac{\sinh q}{a}-\frac{1-a^2}{2a}\sinh q\right]=AN,\qquad
N=\cosh q+\frac{1+a^2}{2a}\sinh q .
\]

The profile and the exit fraction \(E=y(1)\) are therefore

\[
y(x)=\frac{e^{\mathrm{Pe}\,x/2}}{N}\left[\cosh q(1-x)+\frac{\sinh q(1-x)}a\right],\qquad
\boxed{E=\frac{e^{\mathrm{Pe}/2}}{N}} .
\]

Here \(A=1/N>0\) and \(a>1\), so \(y>0\) everywhere and \(y'<0\) for \(x<1\).

## Weak dispersion: plug flow

Let \(\mathrm{Pe}\to\infty\) at fixed Da. Collecting exponentials,

\[
N=\frac{(1+a)^2e^q-(1-a)^2e^{-q}}{4a},\qquad
E=\frac{4a\,e^{\mathrm{Pe}/2-q}}{(1+a)^2-(1-a)^2e^{-2q}} .
\]

The exponent is a difference of two large numbers. Using \(\mathrm{Pe}(a^2-1)=4\mathrm{Da}\),

\[
\frac{\mathrm{Pe}}2-q=\frac{\mathrm{Pe}(1-a)}2=-\frac{\mathrm{Pe}(a^2-1)}{2(1+a)}=-\frac{2\mathrm{Da}}{1+a}.
\]

Since \(a=1+2\mathrm{Da}/\mathrm{Pe}+O(\mathrm{Pe}^{-2})\), this equals \(-\mathrm{Da}+\mathrm{Da}^2/\mathrm{Pe}+O(\mathrm{Pe}^{-2})\). The prefactor is \(4a/(1+a)^2=1-(a-1)^2/(a+1)^2=1+O(\mathrm{Pe}^{-2})\), and \(e^{-2q}\) is exponentially small. Hence

\[
E=e^{-\mathrm{Da}}\left[1+\frac{\mathrm{Da}^2}{\mathrm{Pe}}+O(\mathrm{Pe}^{-2})\right].
\]

A large Pe is not sufficient by itself: the relative correction is small only if \(\mathrm{Pe}\gg\mathrm{Da}^2\). A strongly depleting tube needs weaker dispersion, because a little feed gas carried ahead matters more when the plug-flow exit is nearly empty.

## Strong dispersion: perfect mixing

Let \(\mathrm{Pe}\to0\) at fixed Da, for example by raising \(D\) with \(U\), \(L\) and \(k\) held fixed. Now \(a\) diverges, but \(q^2=\mathrm{Pe}^2/4+\mathrm{Pe\,Da}\) goes to zero, and

\[
\frac{1+a^2}{2a}\,q=\frac{\mathrm{Pe}}4(1+a^2)=\frac{\mathrm{Pe}}2+\mathrm{Da}.
\]

With \(\cosh q=1+q^2/2+\dots\) and \(\sinh q=q(1+q^2/6+\dots)\), to first order in Pe,

\[
N=1+\frac{\mathrm{Pe\,Da}}2+\frac{\mathrm{Pe}}2+\mathrm{Da}+\frac{\mathrm{Pe\,Da}^2}6
=(1+\mathrm{Da})\left(1+\frac{\mathrm{Pe}}2\right)+\frac{\mathrm{Pe\,Da}^2}6 .
\]

Dividing \(e^{\mathrm{Pe}/2}=1+\mathrm{Pe}/2+\dots\) by this gives

\[
E=\frac1{1+\mathrm{Da}}-\frac{\mathrm{Pe\,Da}^2}{6(1+\mathrm{Da})^2}+O(\mathrm{Pe}^2).
\]

The leading term is the balance of a stirred vessel, \(Uc_{\rm in}=Uc+kLc\).

Reducing the flow alone is a different limit. Then Da grows while \(\mathrm{Pe\,Da}=kL^2/D=\phi^2\) stays fixed. Now \(q\to\phi\), the term \(\mathrm{Da}\sinh\phi/\phi\) dominates \(N\), and \(E\approx\phi/(\mathrm{Da}\sinh\phi)\to0\). The gas is well mixed only if \(\phi\) is also small.

## Between the limits

The total flux in units of \(Uc_{\rm in}\) is \(f=y-y'/\mathrm{Pe}\). It obeys \(f'=-\mathrm{Da}\,y\), with \(f(0)=1\) and \(f(1)=E\). Integration gives \(E=1-\mathrm{Da}\int_0^1y\,dx\). Because \(y>E\) for \(x<1\), it follows that \(E<1-\mathrm{Da}\,E\). Also \(f>y\) for \(x<1\), so \(f'>-\mathrm{Da}f\), that is \((e^{\mathrm{Da}\,x}f)'>0\), and \(Ee^{\mathrm{Da}}>1\). For finite positive Pe and Da,

\[
e^{-\mathrm{Da}}<E<\frac1{1+\mathrm{Da}} .
\]

The passage between these bounds is monotonic. Put \(\varepsilon=1/\mathrm{Pe}\) and \(\delta=\partial y/\partial\varepsilon\) at fixed Da. Differentiating \(\varepsilon y''-y'-\mathrm{Da}\,y=0\) and its boundary conditions gives

\[
\varepsilon\delta''-\delta'-\mathrm{Da}\,\delta=-y'',\qquad
\delta(0)-\varepsilon\delta'(0)=y'(0),\qquad \delta'(1)=0 .
\]

The reversed profile \(w(x)=y(1-x)\) obeys \(\varepsilon w''+w'-\mathrm{Da}\,w=0\), \(w'(0)=0\) and \(w(1)+\varepsilon w'(1)=1\). Multiply the \(\delta\) equation by \(w\) and integrate by parts. The remaining integral contains the \(w\) equation and vanishes, so the left side is

\[
\big[\varepsilon w\delta'-\varepsilon w'\delta-w\delta\big]_0^1=-\delta(1)+w(0)y'(0).
\]

The right side is \(-\int_0^1wy''dx=w(0)y'(0)+\int_0^1w'y'dx\). Since \(w'(x)=-y'(1-x)\),

\[
\frac{dE}{d(1/\mathrm{Pe})}=\delta(1)=\int_0^1y'(x)\,y'(1-x)\,dx>0 .
\]

At fixed Da, more dispersion always lets more precursor escape in this model.

## A titanium nitride tube

Take dilute TiCl\(_4\) (molar mass 189.7 g/mol) with excess ammonia in nitrogen, at 900 K and 1 Torr. The tube has \(R=5\) cm and \(L=40\) cm, and the total feed is 50 sccm, referred to 273.15 K and 1 atm (760 Torr). The diffusivity \(D=350\) cm²/s and reaction probability \(\gamma=4\times10^{-4}\) are rough model inputs.

The mean molecular speed is 31,694 cm/s, so \(k_s=4\times10^{-4}\times31694/4=3.17\) cm/s and \(k=2k_s/R=1.268\) s⁻¹. The gas speed is

\[
U=\frac{50}{60}\cdot\frac{900}{273.15}\cdot\frac{760}{1}\cdot\frac1{\pi\,5^2}=26.57\ \text{cm/s}.
\]

Then

\[
\mathrm{Pe}=\frac{26.57\times40}{350}=3.04,\qquad
\mathrm{Da}=\frac{1.268\times40}{26.57}=1.91,
\]

with \(a=1.875\) and \(q=2.846\). The boxed formula gives \(E=0.241\), or 76% conversion. The plug correction \(\mathrm{Da}^2/\mathrm{Pe}\) is about 1.2, so the plug series is useless here.

Just inside the inlet \(y(0)=0.697\): the concentration falls by about 30% across the upstream layer, although nothing is consumed there. For a feed tube under the same conditions, that layer is \(D/U\approx13\) cm thick. If the feed rate is metered, the inlet condition holds for any length of inert feed tube, because the steady flux along it is constant. If instead the concentration is held at \(c_{\rm in}\) at the start of the tube, the tube must be much longer than this layer.

If each consumed TiCl\(_4\) yields one TiN unit, the growth rate is \(k_s\,x_f\,(p/k_BT)\,y/n_s\). With feed fraction \(x_f=0.01\) and about \(n_s=5.2\times10^{22}\) TiN units per cm³, it is 2.7 nm/min at the inlet and 0.94 nm/min at the exit.

## Moving between the limits in practice

At fixed temperature and standard flow, \(U\propto1/p\). The molecular diffusivity also varies as \(1/p\), since the mean free path does. Pe is then independent of pressure, while Da is proportional to it if \(\gamma\) is fixed. Doubling the pressure leaves Pe at 3.04 but lowers \(E\) to 0.090. Scaling flow and pressure together keeps \(U\) and Da fixed and changes Pe in proportion.

The table follows this path. The two-dimensional (2D) columns are finite-volume solutions with radial and axial diffusion, the feed flux imposed at the inlet and zero axial slope at the exit. Their exit values are flow-averaged. Four digits are kept only to compare the models with each other. Imposed point by point across the radius, these end conditions are approximate: joining long inert tubes at both ends instead lowers the parabolic values at scales 1 and 10 to 0.2448 and 0.2192.

| Scale | Pe | 1D | 2D, flat speed | 2D, parabolic |
|---:|---:|---:|---:|---:|
| 0.1 | 0.304 | 0.3242 | 0.3245 | 0.3246 |
| 1 | 3.04 | 0.2406 | 0.2436 | 0.2455 |
| 10 | 30.4 | 0.1645 | 0.1963 | 0.2207 |

The one-dimensional (1D) values move from near the mixed limit, 0.344, toward the plug limit, 0.148. The parabolic-flow tube does not follow: at scale 10 its exit fraction is 34% above the 1D value. The flat-speed column differs from the 1D model only by resolving the radius, so the rise from 0.165 to 0.196 comes from depletion near the wall. The velocity profile adds the rest.

Both effects follow from the geometry. Equating wall consumption to radial diffusion gives a relative concentration drop of order

\[
\frac{k_sR}{D}=\frac{\mathrm{Pe\,Da}}2\,\frac{R^2}{L^2},
\]

which is 0.045 at scale 1 and 0.45 at scale 10. The resolved drop from centre to wall at mid-tube is about half of this: 0.02 to 0.03 at scale 1 and 0.19 to 0.26 at scale 10, the larger values for parabolic flow. The velocity profile acts mainly through this same depletion: the gas near the wall is both the most depleted and the slowest, so the faster core carries more precursor out. Unequal speeds also spread the precursor along the tube without any depletion near the wall. That spreading depends on the time to diffuse across the radius, \(R^2/D\), relative to the residence time \(L/U\). Their ratio, \(\mathrm{Pe}\,R^2/L^2\), rises from 0.047 to 0.47, but the effect is the smaller one here: with the same consumption spread evenly over the cross-section, parabolic flow at scale 10 gives 0.169, against 0.165 in 1D. For Da of order one, the 1D formula with molecular \(D\) is reliable near its plug limit if \(\mathrm{Pe}\gg1\) and both of these ratios are small. Together these conditions need a tube long compared with its radius; here \(L/R\) is just 8.

## How the model stands beside a real reactor

Hot-wall, low-pressure growth of TiN from TiCl\(_4\) and ammonia is an established process, and 900 K and 1 Torr lie in its range. The growth computed here is limited by the small feed: even if all the TiCl\(_4\) were deposited, the mean over the wall would be only about 2.1 nm/min. The reaction probability is a lumped parameter that depends on temperature and gas composition, so \(E\) is not a prediction for a particular reactor.

Several neglected effects can be sized at the base conditions:

- **Ammonia depletion.** The reaction 6 TiCl\(_4\) + 8 NH\(_3\) → 6 TiN + 24 HCl + N\(_2\), with ten NH\(_3\) per TiCl\(_4\) in the feed, uses 10% of the ammonia by the exit. If the rate were proportional to ammonia and were lowered by that amount along the whole tube, \(E\) would be 0.270. This overstates the effect, since the ammonia is less depleted upstream of the exit.
- **Temperature.** A wall 10 K hotter, with a rough activation energy of 0.6 eV, raises the rate by 9% and, with gas speed and diffusivity held fixed, lowers \(E\) to 0.218.
- **Diffusivity.** Lowering or raising \(D\) by 20% lowers or raises \(E\) by about 0.01.
- **Added gas.** The reaction raises the molar flow by 1.4% at the exit. Applied along the whole tube, this gives 0.244.

The remaining estimates are small. The nitrogen mean free path, for a molecular diameter of 0.37 nm, is 0.3% of the radius. For a rough thermal diffusivity \(\alpha=1000\) cm²/s, \(UR/\alpha=0.13\) is small, so conduction outweighs flow and the gas heats over a length set by the radius, about \(R/2.4\approx2\) cm. The laminar pressure drop \(8\mu UL/R^2\), with viscosity \(\mu\approx4\times10^{-5}\) Pa s, is \(10^{-4}\) Torr.

Gas-phase reactions between TiCl\(_4\) and ammonia, inhibition by HCl and thermal diffusion are left out and not sized. The first two can break the first-order wall law itself, and no adjustment of Pe repairs that. First order in TiCl\(_4\) is an assumption of this model: zero and negative orders have been reported for low-pressure TiN growth. The bounds on \(E\), its rise with dispersion and the inlet-to-exit ratio all rest on first order. For a zero-order wall, \(E=1-\mathrm{Da}\) at any Pe while precursor remains, and the film is uniform. For order \(-1/2\), with Da defined at the feed concentration and equal to 0.3, \(E\) is 0.626, 0.652 and 0.669 at Pe = 0.3, 3 and 30, so more dispersion lowers \(E\) and the film thickens toward the exit.
